# Line shape of an axial tensor in isotropic rotational diffusion

## Problem 1. The frequencies of a deuteron

**Lecturer:** Take a spin-1 nucleus in a strong field along $z$. Its electric field gradient is axially symmetric, and the symmetry axis makes an angle $\theta$ with the field. We write $x=\cos\theta$ and $P_2(x)=(3x^2-1)/2$. As a premise we adopt the secular Hamiltonian, the part that commutes with $I_z$:

$$H=-\hbar\omega_0I_z+\frac{hC_Q}{4}P_2(x)\,(3I_z^2-2).$$

Here $\omega_0$ is the Larmor angular frequency. The quadrupole coupling constant $C_Q=e^2qQ/h$ is an ordinary frequency, which we take as positive. Find the two single-quantum transition frequencies and reduce the spectrum to that of one line.

### Solution

**Student:** The operator $3I_z^2-2$ equals $1$ for $m=\pm1$ and $-2$ for $m=0$. The level spacings are therefore

$$\frac{E_{-1}-E_0}{\hbar}=\omega_0+\Delta P_2,\qquad \frac{E_0-E_1}{\hbar}=\omega_0-\Delta P_2,\qquad \Delta=\frac{3\pi}{2}C_Q .$$

But that makes two lines for each orientation, and the molecule turns. Why may I treat them one at a time?

**Lecturer:** $H$ is diagonal in the same three states at every orientation. A change of $x$ changes the frequency of each coherence without mixing it with the other. We measure angular frequencies from $\omega_0$ and solve for the line with the offset

$$\Omega(x)=\Delta P_2(x).$$

Call its spectrum $f(\omega)$. The other line has the offset $-\Omega$ at every instant, so its spectrum is $f(-\omega)$. Both transitions have the matrix element $\sqrt2$ of $I_+$, and we start both coherences with the same amplitude. The deuteron spectrum is then

$$S(\omega)=\tfrac12\,[f(\omega)+f(-\omega)].\tag{1}$$

## Problem 2. The stochastic Liouville equation

**Lecturer:** Let the axis undergo isotropic rotational diffusion with the constant $D_r$, a Markov process that the spin does not influence. After integration over the azimuth, the probability density $p$ of $x$ obeys

$$\partial_tp=D_r\Lambda p,\qquad \Lambda=\partial_x(1-x^2)\,\partial_x .$$

The sample is in orientational equilibrium, with $x$ uniform on $[-1,1]$. Each molecule carries the phase factor $\exp[i\int_0^t\Omega\,dt'-\gamma t]$, where $\gamma\ge0$ is a damping rate independent of orientation. The signal $G(t)$ is the average of this factor, and we define

$$\tilde G(\omega)=\int_0^\infty G(t)\,e^{-i\omega t}\,dt,\qquad f(\omega)=\frac1\pi\operatorname{Re}\tilde G(\omega).\tag{2}$$

With these signs a fixed offset $\Omega$ gives a line at $\omega=\Omega$. Since $G(0)=1$, the spectrum has unit area in $\omega$. Find a linear equation from which $\tilde G$ follows.

### Solution

**Student:** Differentiating $G$ gives me the average of $\Omega$ times the phase factor. Both depend on the path of the same molecule, so the average does not factorise, and the equation for $G$ does not close.

**Lecturer:** Then sort the molecules by their present orientation. Let $\tfrac12u(x,t)\,dx$ be the sum of the phase factors of the molecules in $dx$, divided by the total number of molecules. In a time $dt$ each factor is multiplied by $1+(i\Omega-\gamma)\,dt$, and diffusion carries the molecules, with their factors, to neighbouring values of $x$.

**Student:** Two molecules at the same $x$ have had different pasts and carry different phases. How can one function describe both?

**Lecturer:** By the Markov premise their next steps have the same statistics, whatever phases they carry. Diffusion therefore redistributes the sum of their phase factors by the same linear law as their number. To first order in $dt$ the two changes add, which gives the stochastic Liouville equation

$$\partial_tu=\left[i\Delta P_2(x)-\gamma+D_r\Lambda\right]u,\qquad u(x,0)=1.\tag{3}$$

With the inner product $\langle v|w\rangle=\tfrac12\int_{-1}^1v^*w\,dx$ the signal is $G=\langle1|u\rangle$. Now transform (3) as in (2). Integration by parts turns $\partial_tu$ into $i\omega\tilde u-1$, so

$$\left[\gamma+i\omega-i\Delta P_2(x)-D_r\Lambda\right]\tilde u=1,\qquad \tilde G=\langle1|\tilde u\rangle.\tag{4}$$

The boundary term at infinite time vanishes for $\gamma>0$ because $|u|\le e^{-\gamma t}$. We understand $\gamma=0$ as the limit from above.

## Problem 3. A tridiagonal matrix

**Lecturer:** The functions $\phi_L=\sqrt{2L+1}\,P_L(x)$ are orthonormal and complete, and Legendre's equation says that $\Lambda\phi_L=-L(L+1)\phi_L$. Expand $\tilde u=\sum_Ly_L\phi_L$ and turn (4) into equations for the coefficients.

### Solution

**Student:** The diffusion term is diagonal, and $\tilde G=y_0$ because $\phi_0=1$. But $P_2$ brings in integrals over three Legendre polynomials. Why should it not connect every $L$ to every other?

**Lecturer:** Use the Legendre recurrence, which for the normalised functions reads

$$x\phi_L=c_{L+1}\phi_{L+1}+c_L\phi_{L-1},\qquad c_L=\frac{L}{\sqrt{4L^2-1}},\qquad c_0=0.$$

Terms with a negative index are absent. Applying the recurrence twice gives

$$x^2\phi_L=c_{L+1}c_{L+2}\,\phi_{L+2}+(c_L^2+c_{L+1}^2)\,\phi_L+c_Lc_{L-1}\,\phi_{L-2}.$$

**Student:** Then $P_2$ changes $L$ by $0$ or $\pm2$, and I can write $P_2\phi_L=b_L\phi_{L+2}+a_L\phi_L+b_{L-2}\phi_{L-2}$. Over a common denominator,

$$c_L^2+c_{L+1}^2=\frac{2L^2+2L-1}{(2L-1)(2L+3)}.$$

Multiplying by $3/2$ and subtracting $1/2$ gives $a_L$, while $b_L=\tfrac32c_{L+1}c_{L+2}$:

$$a_L=\frac{L(L+1)}{(2L-1)(2L+3)},\qquad b_L=\frac{3(L+1)(L+2)}{2(2L+3)\sqrt{(2L+1)(2L+5)}}.\tag{5}$$

The first values are $a_0=0$, $a_2=2/7$, $b_0=1/\sqrt5$ and $b_2=6/(7\sqrt5)$. That still leaves a second chain, with odd $L$. What entitles us to drop it?

**Lecturer:** Both $P_2$ and $\Lambda$ are unchanged by $x\to-x$, and the initial value $u=1$ is even. So $u$ stays even, and its odd coefficients vanish. For $L=0,2,4,\dots$ projection of (4) on $\phi_L$ gives

$$-i\Delta b_{L-2}\,y_{L-2}+A_Ly_L-i\Delta b_L\,y_{L+2}=\delta_{L0},\tag{6}$$

$$A_L=\gamma+L(L+1)D_r+i\left[\omega-\Delta\frac{L(L+1)}{(2L-1)(2L+3)}\right].\tag{7}$$

The matrix is tridiagonal, with $A_L$ on the diagonal and $-i\Delta b_L$ on both sides of it. It is complex symmetric, and the imaginary couplings make it non-Hermitian.

## Problem 4. The continued fraction

**Lecturer:** Cut the system (6) at an even $N$ by setting $y_{N+2}=0$. Solve for $y_0$, and show that the resulting spectrum is positive for $D_r>0$.

### Solution

**Student:** The row $L=0$ contains $y_0$ and $y_2$, and each further row brings in a new unknown. Starting there gets me nowhere.

**Lecturer:** Start from the last row, which gives $y_N=i\Delta b_{N-2}\,y_{N-2}/A_N$. This suggests the form $y_L=i\Delta b_{L-2}K_L\,y_{L-2}$. Suppose that it holds for $L+2$, and insert it into row $L$:

$$\left(A_L+\Delta^2b_L^2K_{L+2}\right)y_L=i\Delta b_{L-2}\,y_{L-2}.$$

The form then holds for $L$ too, with

$$K_L=\frac{1}{A_L+\Delta^2b_L^2K_{L+2}},\qquad K_{N+2}=0.\tag{8}$$

In the row $L=0$ the right side is $1$, so $y_0=K_0$. Writing out the recursion gives the spectrum:

$$f(\omega)=\frac1\pi\operatorname{Re}\cfrac{1}{A_0+\cfrac{\Delta^2b_0^2}{A_2+\cfrac{\Delta^2b_2^2}{A_4+\cdots}}}.\tag{9}$$

**Student:** Eliminating an unknown subtracts the product of the two off-diagonal elements. Why do you have plus signs? And you have divided by quantities that might be zero.

**Lecturer:** The product is $(-i\Delta b_L)^2=-\Delta^2b_L^2$, and subtracting it gives the plus sign. That sign also protects the denominators. If $\operatorname{Re}K_{L+2}\ge0$, the denominator in (8) has a real part of at least $L(L+1)D_r$. The reciprocal of a number with positive real part has a positive real part. Induction downward from $K_{N+2}=0$ therefore gives

$$\operatorname{Re}K_L>0,\qquad |K_L|\le\frac{1}{L(L+1)D_r}\qquad(2\le L\le N).\tag{10}$$

For the top level we write

$$\tilde G=\frac{1}{\gamma+i\omega+\Sigma(\omega)},\qquad \Sigma=\frac{\Delta^2}{5}K_2 .$$

For $N\ge2$ the real part of $\Sigma$ is positive. This last denominator cannot vanish either, and $f>0$.

## Problem 5. The error of the cut

**Lecturer:** Let $\Sigma_N$ be the value of $\Sigma$ for a cut at $N\ge2$. For $D_r>0$, bound the change caused by any deeper cut, and show that the fraction converges.

### Solution

**Student:** I doubt that it does. By (5) the coefficient $b_L$ tends to $3/8$, so the coupling we throw away does not become small, however far out we cut.

**Lecturer:** The coupling stays bounded while the damping grows as $L(L+1)D_r$. Let primes mark the deeper cut. Subtracting the two versions of (8) gives

$$K_L'-K_L=-\Delta^2b_L^2\,K_LK_L'\,(K_{L+2}'-K_{L+2}).$$

At the level $N+2$ the difference is $K_{N+2}'$ itself, whose modulus is at most $1/[(N+2)(N+3)D_r]$ by (10). Each step toward $L=2$ multiplies this bound by $[\Delta b_L/(L(L+1)D_r)]^2$. Finally we multiply by $\Delta^2/5$ and introduce the rate $R=\Delta^2/(30D_r)$:

$$|\Sigma'-\Sigma_N|\le R\,\varepsilon_N,\qquad \varepsilon_N=\frac{6}{(N+2)(N+3)}\prod_{L=2,4,\dots}^{N}\left[\frac{\Delta\,b_L}{L(L+1)D_r}\right]^2.\tag{11}$$

**Student:** For slow motion the first factors in that product exceed one. Then the bound grows as I add levels.

**Lecturer:** It can grow at first. But $c_L^2=1/(4-L^{-2})$ decreases for $L\ge1$, so $b_L\le b_0=1/\sqrt5$. The factors are below one as soon as $L(L+1)>\Delta/(\sqrt5D_r)$, and they tend to zero. Hence $\varepsilon_N\to0$, and the $\Sigma_N$ form a Cauchy sequence, uniformly in $\omega$. Its limit $\Sigma$ defines the infinite fraction and satisfies (11) in place of $\Sigma'$. For the shortest cut,

$$\varepsilon_2=\frac{6}{20}\left(\frac{\Delta b_2}{6D_r}\right)^2=\frac{3}{2450}\left(\frac{\Delta}{D_r}\right)^2.\tag{12}$$

## Problem 6. Fast motion and the Redfield width

**Lecturer:** Cut at $L=2$ and obtain the line for fast motion. Compare its width with the secular Redfield rate, which is the time integral of the autocorrelation function of $\Omega$. Then bound the height $f(0)$ for $\gamma=0$ and any $D_r>0$.

### Solution

**Student:** With $b_0^2=1/5$ and $a_2=2/7$ I find

$$\Sigma_2=\frac{\Delta^2/5}{\gamma+6D_r+i(\omega-2\Delta/7)}=\frac{R}{1+\zeta},\qquad \zeta=\frac{\gamma+i(\omega-2\Delta/7)}{6D_r}.$$

This is complex and depends on $\omega$. The cut alone does not give me a Lorentzian.

**Lecturer:** We need $\zeta$ to be small as well. Since $\operatorname{Re}\zeta\ge0$, we have $|1+\zeta|\ge1$ and thus $|\Sigma_2-R|\le R|\zeta|$. Adding the error of the cut gives

$$\left|\frac{\Sigma}{R}-1\right|\le|\zeta|+\varepsilon_2 .\tag{13}$$

The right side is small when $\Delta$, $\gamma$ and $|\omega|$ are all small compared with $D_r$. The real part and the modulus of $\gamma+i\omega+\Sigma$ differ from those of $\gamma+i\omega+R$ by at most this fraction, so

$$f(\omega)\simeq\frac1\pi\,\frac{\gamma+R}{(\gamma+R)^2+\omega^2},\qquad R=\frac{\Delta^2}{30D_r}.\tag{14}$$

The motion contributes $R$ to the half width at half height in angular frequency, or $R/\pi$ to the full width in ordinary frequency. The condition on $\omega$ is met across this width, since $R/D_r=(\Delta/D_r)^2/30$. The Lorentzian is even in $\omega$, so the two deuteron lines in (1) coincide.

**Student:** No correlation function has entered anywhere. Why should this $R$ be the Redfield rate?

**Lecturer:** Compute that function. The offset $\Omega=\Delta\phi_2/\sqrt5$ has zero mean and is an eigenfunction of $\Lambda$ with eigenvalue $-6$. Therefore

$$\overline{\Omega(t)\Omega(0)}=\langle\Omega|e^{tD_r\Lambda}\Omega\rangle=\frac{\Delta^2}{5}e^{-t/\tau_c},\qquad \tau_c=\frac{1}{6D_r}.$$

Its integral from zero to infinity is $\Delta^2\tau_c/5=\Delta^2/(30D_r)=R$. The factor $1/5$ is $b_0^2$, and $6D_r$ is the diffusion term of $A_2$. For the deuteron this reads $R=\tfrac{9}{20}\pi^2C_Q^2\tau_c$.

**Student:** For the height I put $\gamma=\omega=0$, so that $\tilde G=1/\Sigma=5(A_2+\Delta^2b_2^2K_4)/\Delta^2$. The real part gives

$$\pi Rf(0)=1+\frac{\Delta^2b_2^2}{6D_r}\operatorname{Re}K_4 .$$

A cut at $L=2$ sets $K_4=0$ and returns the Redfield height $1/(\pi R)$ at every $D_r$. Doesn't that confirm the Redfield height for slow motion too?

**Lecturer:** Both approximations omit the term in $K_4$, so their agreement says nothing about its size. By (10), $\operatorname{Re}K_4$ lies between $0$ and $1/(20D_r)$, and hence

$$1\le\pi Rf(0)\le1+\varepsilon_2 .\tag{15}$$

The Redfield height is a lower bound, and the interval closes on it as $\Delta/D_r\to0$.

## Problem 7. No motion

**Lecturer:** Find the spectrum for $D_r=0$ and $\gamma\to0$, and compare it with the cut at $L=2$.

### Solution

**Student:** The bound (11) is useless here, because it has $D_r$ in the denominator.

**Lecturer:** Go back to (4), which is now algebraic. Its solution is $\tilde u=1/(\gamma+i\omega-i\Delta P_2)$, so $f$ is an average of Lorentzians of half width $\gamma$ centred at $\Delta P_2(x)$. As $\gamma\to0$ it becomes the probability density of $\Omega$. By symmetry we may take $x$ uniform on $[0,1]$. There $d\Omega/dx=3\Delta x$, and $\Omega=\omega$ at $x=\sqrt{(1+2\omega/\Delta)/3}$. Thus

$$f_{\rm rigid}(\omega)=\frac{1}{\Delta\sqrt{3(1+2\omega/\Delta)}},\qquad -\frac\Delta2<\omega<\Delta,\tag{16}$$

and it vanishes outside this interval. The deuteron spectrum (1) then has singularities at $\pm\Delta/2$ and ends at $\pm\Delta$.

**Student:** The cut at $L=2$ gives nothing of the kind. With $D_r=\gamma=0$ its denominator $A_0A_2+\Delta^2/5$ vanishes where $\omega(\omega-2\Delta/7)=\Delta^2/5$. I get two sharp lines, at $\omega/\Delta=(1\pm\sqrt{54/5})/7$, that is, at 0.612 and −0.327.

**Lecturer:** With two basis functions, multiplication by $P_2$ becomes a matrix with two eigenvalues, and those are your lines. Any finite cut replaces the continuum (16) by finitely many lines. For slow motion we therefore choose $N$ from (11).

## Problem 8. A model of toluene-d5 above the glass transition

**Lecturer:** Model the liquid as rigid molecules that all diffuse isotropically with one constant $D_r$. Give each of the five ring deuterons an axial tensor with an assumed $C_Q$ of 180 kHz and the secular Hamiltonian of Problem 1. Omit couplings between spins and set $\gamma=0$. Temperature enters this model through $D_r$, and we represent cooling by the assumed values 10⁶, 10⁵ and 10⁴ s⁻¹. All results belong to this model.

Compute the three spectra and compare them with the Redfield and rigid limits. Then find $D_r$ for a supposed reading of a single line with a full width at half height $W$ of 2 kHz.

### Solution

**Student:** The five carbon–deuterium bonds point in different directions in the molecule. Don't I need five calculations?

**Lecturer:** Isotropic diffusion has the same constant about every molecular axis. Each direction fixed in the molecule therefore obeys the diffusion equation of Problem 2 with the same $D_r$. With equal couplings, all five deuterons give the same $S(\omega)$.

**Student:** Then $\Delta$ is 8.48 × 10⁵ s⁻¹. The rigid spectrum has its singularities $\Delta/2\pi$ = 135 kHz apart and a total span of 270 kHz. Where do I cut?

**Lecturer:** Take $N=16$, which means nine basis functions. For the slowest motion (11) gives $\varepsilon_{16}$ = 1.7 × 10⁻⁷, so the error of $\Sigma/\Delta$ is at most 4.7 × 10⁻⁷. The bound is smaller for the other two cases, since it decreases with increasing $D_r$. Evaluate (9) at $\omega=0$, where $S(0)=f(0)$, and compare with (15).

| $D_r$ (s⁻¹) | $\tau_c$ (s) | $\Delta/D_r$ | $R/\pi$ (kHz) | $\pi RS(0)$ | $1+\varepsilon_2$ |
|---|---|---|---|---|---|
| 10⁶ | 1.67 × 10⁻⁷ | 0.848 | 7.63 | 1.0009 | 1.0009 |
| 10⁵ | 1.67 × 10⁻⁶ | 8.48 | 76.3 | 1.086 | 1.088 |
| 10⁴ | 1.67 × 10⁻⁵ | 84.8 | 763 | 5.00 | 9.81 |

**Student:** In the last row the Redfield width exceeds the whole span of the rigid spectrum. How can that be the width of the line?

**Lecturer:** That row violates the premise $\Delta\ll D_r$ of (14), so $R$ there is just the scale factor in (11). The central height is 5.00 times the Redfield value. To see the shape, evaluate (1) and (9) away from the centre. The next table gives the dimensionless spectrum $\Delta\,S(\omega)$, which is even in $\omega$, with the rigid limit from (16).

| $\omega/\Delta$ | $D_r$ = 10⁶ s⁻¹ | $D_r$ = 10⁵ s⁻¹ | $D_r$ = 10⁴ s⁻¹ | rigid |
|---|---|---|---|---|
| 0 | 11.3 | 1.22 | 0.563 | 0.577 |
| 1/5 | 0.222 | 1.05 | 0.636 | 0.617 |
| 2/5 | 0.0561 | 0.454 | 1.23 | 0.861 |
| 3/5 | 0.0249 | 0.193 | 0.286 | 0.195 |
| 4/5 | 0.0139 | 0.0891 | 0.200 | 0.179 |

For the two faster motions the largest entry is at the centre. For the slowest, the entry at $2/5$ exceeds both its neighbours. That spectrum has a maximum between $\Delta/5$ and $3\Delta/5$, and a mirror image of it at negative frequency.

**Student:** Its central height is 0.974 times the rigid value. Why not call the slowest case rigid and use (16)?

**Lecturer:** Because one frequency does not fix the shape. At $\omega=2\Delta/5$ the same ratio is 1.43. At $\pm\Delta/2$ the rigid spectrum diverges, whereas (9) is finite for $D_r>0$ by Problem 4.

**Student:** For the reading I set $W=R/\pi$ and invert (14):

$$D_r=\frac{\Delta^2}{30\pi W}.$$

This gives 3.82 × 10⁶ s⁻¹, or $\tau_c$ = 43.7 ns. But I have assumed fast motion in order to find the rate of the motion. Isn't that circular?

**Lecturer:** Put the result back into the bound and into the full fraction. It gives $\Delta/D_r$ = 0.222, and for $|\omega|\le R$ the right side of (13) is at most 0.011. The fraction (9) with $N=16$ makes no assumption of fast motion, and it gives $S(\pi W)/S(0)$ = 0.500, as a half width requires. The model therefore reproduces the width of 2 kHz with $D_r$ = 3.82 × 10⁶ s⁻¹.